# How a virtual muon pair lowers hydrogen's 1S level: a numerical check

```python
# Result under test (hbar = c = 1, Z = 1): a spin-1/2 vacuum-polarization loop of mass M >> kappa
# shifts hydrogen 1S by dE = -4 alpha^2 kappa^3 / (15 pi M^2), kappa = alpha m_r (m_r reduced mass).
# Pi(Q^2): renormalized polarization; R(s): pair cross section over 4 pi alpha^2/(3 s).
# Hadronic/muonic ratio rho = 5 m_mu^2 * integral R_had/s^2 ds; rough empirical input 0.67,
# compared with a crude model of vector resonances plus quark continuum.
import numpy as np
import mpmath as mp
import sympy as sp
from math import gamma as gamma_fn
from scipy import constants as sc
from scipy.integrate import quad

pc = sc.physical_constants
alpha, pi = sc.alpha, np.pi
m_e = pc['electron mass energy equivalent in MeV'][0]
m_mu = pc['muon mass energy equivalent in MeV'][0]
m_p = pc['proton mass energy equivalent in MeV'][0]
m_tau = m_e * pc['tau-electron mass ratio'][0]
hbarc = sc.hbar * sc.c / (sc.e * 1e6) * 1e15      # MeV fm
to_kHz = 1e6 * sc.e / sc.h / 1e3                  # kHz per MeV
r_p = pc['proton rms charge radius'][0] * 1e15    # fm
m_r = m_e * m_p / (m_e + m_p)
kappa = alpha * m_r

def show(label, value, unit, fmt='.5g'):
    print(f"{label} = {value:{fmt}} {unit}")

def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w

def log_grid(lo, hi):
    edges = np.linspace(np.log(lo), np.log(hi), int(2 * np.log(hi / lo)) + 2)
    parts = [gauss(a, b, 12) for a, b in zip(edges[:-1], edges[1:])]
    y = np.exp(np.concatenate([p[0] for p in parts]))
    return y, np.concatenate([p[1] for p in parts]) * y

xf, wf = gauss(0, 1, 200)
th, wth = gauss(0, pi / 2, 300)

def R_fermion(s, M):
    return (1 + 2 * M**2 / s) * np.sqrt(1 - 4 * M**2 / s)

def R_scalar(s, M):
    return 0.25 * (1 - 4 * M**2 / s)**1.5

def spectral_nodes(M, R=R_fermion):
    # nodes mu = sqrt(s) = 2M/cos(theta) and weights of the measure R ds/s
    mu = 2 * M / np.cos(th)
    return mu, 2 * np.tan(th) * wth * R(mu**2, M)

def Pi_feynman(Q2, M, scalar=False):
    logs = np.log1p(np.outer(np.atleast_1d(Q2), xf * (1 - xf)) / M**2)
    if scalar:
        return alpha / (4 * pi) * logs @ (wf * (1 - 2 * xf)**2)
    return 2 * alpha / pi * logs @ (wf * xf * (1 - xf))

def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b)

# Feynman-parameter loop against the dispersion integral; slopes and moments
for scalar, R, moment in ((False, R_fermion, 1 / 5), (True, R_scalar, 1 / 40)):
    mu, w = spectral_nodes(1.0, R)
    for Q2 in (0.1, 3.0, 50.0):
        close(Pi_feynman(Q2, 1.0, scalar)[0], alpha / (3 * pi) * np.sum(w * Q2 / (mu**2 + Q2)), 1e-8)
    close(np.sum(w / mu**2), moment, 1e-8)
    close(Pi_feynman(1e-6, 1.0, scalar)[0] / 1e-6, alpha / (3 * pi) * moment, 1e-6)
mu, w = spectral_nodes(1.0)
close(np.sum(w / mu**3), 5 * pi / 256, 1e-8)

# R(s) from the imaginary part of the loop and from a tree decay with explicit gamma matrices
pauli = [np.array(a, complex) for a in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
zero, one = np.zeros((2, 2)), np.eye(2)
g0 = np.block([[one, zero], [zero, -one]]).astype(complex)
gs = [np.block([[zero, a], [-a, zero]]) for a in pauli]

def tree_width(c, MV, m):
    E = MV / 2
    p = np.sqrt(E**2 - m**2) * np.array([0.6, 0.0, 0.8])
    pg = sum(p[i] * gs[i] for i in range(3))
    A, B = E * g0 - pg + m * np.eye(4), E * g0 + pg - m * np.eye(4)
    amp2 = c**2 * sum(np.trace(A @ g @ B @ g).real for g in gs) / 3
    return amp2 * np.linalg.norm(p) / (8 * pi * MV**2)

xm = (np.arange(1000000) + 0.5) / 1000000
for s in (4.5, 9.0, 40.0):
    phase = np.angle(1 - xm * (1 - xm) * s - 1e-30j)
    close(-2 * alpha / pi * np.mean(xm * (1 - xm) * phase), alpha * R_fermion(s, 1.0) / 3, 1e-4)
    close(tree_width(0.3, np.sqrt(s), 1.0), 0.09 * np.sqrt(s) * R_fermion(s, 1.0) / (12 * pi), 1e-12)

# 1S shift: contact formula, momentum space, coordinate space, Yukawa closed form
def E_contact(M, k):
    return -4 * alpha**2 * k**3 / (15 * pi * M**2)

def E_momentum(func, k, scale):
    q, wq = log_grid(k * np.exp(-14), max(k, scale) * np.exp(14))
    return -2 * alpha / pi * np.sum(wq * func(q**2) * 16 * k**4 / (4 * k**2 + q**2)**2)

def E_radial(M, k, gam=1.0):
    r, wr = log_grid(np.exp(-14) / max(M, k), np.exp(4) / k)
    mu, w = spectral_nodes(M)
    V = -alpha / r * alpha / (3 * pi) * (np.exp(-np.outer(r, mu)) @ w)
    dens = (2 * k)**(2 * gam + 1) / gamma_fn(2 * gam + 1) * r**(2 * gam) * np.exp(-2 * k * r)
    return np.sum(wr * dens * V)

def E_yukawa(M, k, gam=1.0):
    mu, w = spectral_nodes(M)
    return -alpha**2 / (3 * pi) * np.sum(w * k / gam * (2 * k / (mu + 2 * k))**(2 * gam))

kappa_muH = alpha * m_mu * m_p / (m_mu + m_p)
exact = {}
for name, M, k in (('e', m_e, kappa), ('mu', m_mu, kappa), ('tau', m_tau, kappa), ('muH', m_e, kappa_muH)):
    exact[name] = E_momentum(lambda Q2: Pi_feynman(Q2, M), k, M)
    close(exact[name], E_radial(M, k), 1e-7)
    close(exact[name], E_yukawa(M, k), 1e-7)
dev_e = exact['e'] / E_contact(m_e, kappa) - 1
dev_mu = exact['mu'] / E_contact(m_mu, kappa) - 1
close(dev_e, -25 * pi / 64 * kappa / m_e, 2e-2)      # next term is of relative order kappa/M
close(dev_mu, -25 * pi / 64 * kappa / m_mu, 1e-3)
exponent = np.log(exact['tau'] / exact['mu']) / np.log(m_tau / m_mu)
assert abs(exponent + 2) < 1e-4
ratio_muH = exact['muH'] / E_contact(m_e, kappa_muH)
assert ratio_muH < 0.6

# Dirac ground state: check it solves the radial equations, then size the correction
rs, za = sp.symbols('r'), sp.Rational(1, 2)
gm = sp.sqrt(1 - za**2)
G = rs**gm * sp.exp(-za * rs)
F = -za / (1 + gm) * G
for res in (sp.diff(G, rs) - G / rs - (gm + 1 + za / rs) * F,
            sp.diff(F, rs) + F / rs + (gm - 1 + za / rs) * G):
    assert abs(float(res.subs(rs, sp.Rational(7, 10)))) < 1e-13
gam, k_inf = np.sqrt(1 - alpha**2), alpha * m_e
close(E_radial(m_mu, k_inf, gam), E_yukawa(m_mu, k_inf, gam), 1e-7)
dev_dirac = E_radial(m_mu, k_inf, gam) / E_radial(m_mu, k_inf) - 1
mu, w = spectral_nodes(m_mu)
mean_log = np.sum(w / mu**2 * np.log(mu / (2 * k_inf))) / np.sum(w / mu**2)
close(dev_dirac, alpha**2 * (mean_log + 0.5), 2e-3)

# Proton size with a dipole form factor of the same radius
L2 = 12 / (r_p / hbarc)**2
E_size = E_momentum(lambda Q2: -Q2 * (2 * L2 + Q2) / (L2 + Q2)**2, kappa, np.sqrt(L2))
close(E_size, 2 / 3 * alpha * kappa**3 * (r_p / hbarc)**2, 1e-4)
dev_size = E_momentum(lambda Q2: Pi_feynman(Q2, m_mu) * (L2 / (L2 + Q2))**2, kappa, np.sqrt(L2)) / exact['mu'] - 1
assert abs(dev_size) < 10 * kappa * r_p / hbarc
dr2_mu = -2 * alpha / (5 * pi) * (hbarc / m_mu)**2
close(dr2_mu / r_p**2, exact['mu'] / E_size, 2e-4)

# All orders in the Uehling potential: Slater basis, atomic units, model loop mass 20 kappa
mp.mp.dps = 30
mu, w = spectral_nodes(20.0)
zetas = [mp.mpf(2)**j for j in range(-2, 9)]
nb = len(zetas)
S, H = mp.matrix(nb, nb), mp.matrix(nb, nb)
for i, a in enumerate(zetas):
    for j, b in enumerate(zetas):
        S[i, j] = 2 / (a + b)**3
        ueh = alpha / (3 * pi) * np.sum(w / (mu + float(a + b))**2)
        H[i, j] = a * b / (a + b)**3 - 1 / (a + b)**2 - mp.mpf(float(ueh))
Li = mp.cholesky(S)**-1
Hs = Li * H * Li.T
vals = mp.eigsy((Hs + Hs.T) / 2, eigvals_only=True)
shift_diag = float(min(vals[i] for i in range(nb)) + mp.mpf(1) / 2)
dev_second = shift_diag / (E_yukawa(20.0, 1.0) / alpha) - 1
assert abs(dev_second) < 1e-3

# Hadronic model in GeV: rough inputs and round thresholds
rho_input = 0.67
m_pi, width_rho = 0.14, 0.15
vectors = {'rho': (0.78, 7e-6), 'omega': (0.78, 0.6e-6), 'phi': (1.0, 1.3e-6)}
s_uds, s_charm = 1.2**2, 4.0**2
norm = 5 * (m_mu / 1e3)**2

def narrow(MV, Gee):
    return 9 * pi * Gee / (alpha**2 * MV**3)

for MV, Gee in vectors.values():
    g2 = tree_width(4 * pi * alpha, MV, 0.0) / Gee
    close(4 * pi * alpha / (g2 * MV**2), alpha / (3 * pi) * narrow(MV, Gee), 1e-10)

M_rho, Gee_rho = vectors['rho']
beta0 = np.sqrt(1 - 4 * m_pi**2 / M_rho**2)

def norm2(width):
    return 36 * Gee_rho * width / (alpha**2 * M_rho**2 * beta0**3)

def broad_rho(width, k=0.0):
    def f(s):
        p_ratio = np.sqrt((s - 4 * m_pi**2) / (M_rho**2 - 4 * m_pi**2))
        Gs = width * p_ratio**3 * M_rho / np.sqrt(s)
        F2 = norm2(width) * M_rho**4 / ((M_rho**2 - s)**2 + (M_rho * Gs)**2)
        return R_scalar(s, m_pi) * F2 / (s * (np.sqrt(s) + 2 * k)**2)
    pts = [M_rho**2 + j * M_rho * width for j in (-1000, -100, -10, -3, -1, 0, 1, 3, 10, 100, 1000)]
    pts = [4 * m_pi**2] + [x for x in pts if x > 4 * m_pi**2] + [np.inf]
    return sum(quad(f, a, b, epsabs=1e-12, epsrel=1e-10, limit=200)[0] for a, b in zip(pts[:-1], pts[1:]))

close(broad_rho(width_rho / 100), narrow(M_rho, Gee_rho), 1e-2)   # residual is linear in the width
close(broad_rho(width_rho / 1000), narrow(M_rho, Gee_rho), 1e-3)
parts = {n: norm * narrow(*v) for n, v in vectors.items()}
cont = norm * (quad(lambda s: 2 / s**2, s_uds, np.inf)[0] + quad(lambda s: 4 / 3 / s**2, s_charm, np.inf)[0])
close(cont, norm * (2 / s_uds + 4 / 3 / s_charm), 1e-7)
I_broad = broad_rho(width_rho)
total_narrow = sum(parts.values()) + cont
total_broad = total_narrow - parts['rho'] + norm * I_broad
dev_had = broad_rho(width_rho, kappa / 1e3) / I_broad - 1
assert abs(dev_had) < 1e-4
pion_point = Pi_feynman(1e-8, m_pi, True)[0] / Pi_feynman(1e-8, m_mu / 1e3)[0]
close(pion_point, (m_mu / 1e3 / m_pi)**2 / 8, 1e-5)
assert pion_point < 0.1
close(total_narrow, rho_input, 0.15)     # crude model, agreement only at this level
close(total_broad, rho_input, 0.15)

E_e0 = E_contact(m_e, kappa) * to_kHz
E_mu = E_e0 * (m_e / m_mu)**2
close(E_mu, exact['mu'] * to_kHz, 1e-4)
show("1/alpha", 1 / alpha, "", '.7g')
show("alpha/pi", alpha / pi, "", '.3g')
show("m_e", m_e, "MeV", '.7g')
show("m_mu", m_mu, "MeV", '.7g')
show("m_tau", m_tau, "MeV", '.5g')
show("m_p", m_p, "MeV", '.7g')
show("m_r", m_r, "MeV", '.7g')
show("kappa", kappa, "MeV")
show("hbar c", hbarc, "MeV fm", '.6g')
show("1 MeV / h", to_kHz, "kHz", '.6g')
show("(m_mu/m_e)^2", (m_mu / m_e)**2, "", '.6g')
show("electron loop, contact", E_e0, "kHz", '.6g')
show("electron loop, full Uehling", exact['e'] * to_kHz, "kHz", '.6g')
show("25 pi/64", 25 * pi / 64, "")
show("electron loop full/contact - 1", dev_e, "", '.3g')
show("muon loop, scaled contact", E_mu, "kHz")
show("muon loop, scaled contact", E_mu / to_kHz * 1e6, "eV", '.4g')
show("muon loop, full Uehling", exact['mu'] * to_kHz, "kHz")
show("muon loop full/contact - 1", dev_mu, "", '.3g')
show("tau loop, full Uehling", exact['tau'] * to_kHz, "kHz", '.3g')
show("mass exponent muon to tau", exponent, "", '.6g')
show("muonic H kappa/m_e", kappa_muH / m_e, "", '.4g')
show("muonic H electron loop full/contact", ratio_muH, "", '.3g')
show("mean ln(sqrt(s)/2kappa), muon loop", mean_log, "", '.4g')
show("Dirac relative correction, muon loop", dev_dirac, "", '.3g')
show("proton radius", r_p, "fm", '.4g')
show("kappa r_p", kappa * r_p / hbarc, "", '.3g')
show("form-factor relative correction, muon loop", dev_size, "", '.2g')
show("higher order/first order, model M = 20 kappa", dev_second, "", '.2g')
show("proton size shift 1S", E_size * to_kHz, "kHz")
show("rho_had, rough input", rho_input, "")
show("hadronic shift", rho_input * E_mu, "kHz", '.3g')
show("hadronic shift", rho_input * E_mu / to_kHz * 1e6, "eV", '.3g')
show("muon + hadronic shift", (1 + rho_input) * E_mu, "kHz", '.3g')
show("effective lepton mass", m_mu / np.sqrt(rho_input), "MeV", '.3g')
show("delta r^2 muon", dr2_mu, "fm^2", '.3g')
show("delta r^2 hadronic", rho_input * dr2_mu, "fm^2", '.3g')
show("5 m_mu^2", norm, "GeV^2")
show("integral R/s^2 implied by input", rho_input / norm, "GeV^-2", '.3g')
print(f"rough: m_pi = {m_pi} GeV, rho width = {width_rho} GeV")
show("pointlike pion ratio", pion_point, "", '.3g')
for n, (MV, Gee) in vectors.items():
    print(f"{n} (rough M = {MV} GeV, Gee = {Gee*1e6:.1f} keV): "
          f"integral = {narrow(MV, Gee):.3g} GeV^-2, ratio = {parts[n]:.3g}")
print(f"continuum (R = 2 above {np.sqrt(s_uds):.1f} GeV, +4/3 above {np.sqrt(s_charm):.1f} GeV): ratio = {cont:.3g}")
show("broad rho F(0) = N", np.sqrt(norm2(width_rho)), "", '.3g')
show("broad rho integral", I_broad, "GeV^-2", '.3g')
show("broad rho ratio", norm * I_broad, "", '.3g')
show("broad rho full/contact - 1", dev_had, "", '.2g')
show("model total, narrow rho", total_narrow, "", '.3g')
show("model total, broad rho", total_broad, "", '.3g')
show("model shift, narrow rho", total_narrow * E_mu, "kHz", '.3g')
show("model shift, broad rho", total_broad * E_mu, "kHz", '.3g')
print("ALL CHECKS PASSED")
```

Output:

```
1/alpha = 137.036 
alpha/pi = 0.00232 
m_e = 0.510999 MeV
m_mu = 105.6584 MeV
m_tau = 1776.9 MeV
m_p = 938.2721 MeV
m_r = 0.5107208 MeV
kappa = 0.0037269 MeV
hbar c = 197.327 MeV fm
1 MeV / h = 2.41799e+17 kHz
(m_mu/m_e)^2 = 42753.1 
electron loop, contact = -216676 kHz
electron loop, full Uehling = -214751 kHz
25 pi/64 = 1.2272 
electron loop full/contact - 1 = -0.00888 
muon loop, scaled contact = -5.0681 kHz
muon loop, scaled contact = -2.096e-11 eV
muon loop, full Uehling = -5.0679 kHz
muon loop full/contact - 1 = -4.33e-05 
tau loop, full Uehling = -0.0179 kHz
mass exponent muon to tau = -1.99999 
muonic H kappa/m_e = 1.356 
muonic H electron loop full/contact = 0.33 
mean ln(sqrt(s)/2kappa), muon loop = 10.84 
Dirac relative correction, muon loop = 0.000604 
proton radius = 0.8407 fm
kappa r_p = 1.59e-05 
form-factor relative correction, muon loop = -1.1e-05 
higher order/first order, model M = 20 kappa = 3.4e-05 
proton size shift 1S = 1105.4 kHz
rho_had, rough input = 0.67 
hadronic shift = -3.4 kHz
hadronic shift = -1.4e-11 eV
muon + hadronic shift = -8.46 kHz
effective lepton mass = 129 MeV
delta r^2 muon = -0.00324 fm^2
delta r^2 hadronic = -0.00217 fm^2
5 m_mu^2 = 0.055818 GeV^2
integral R/s^2 implied by input = 12 GeV^-2
rough: m_pi = 0.14 GeV, rho width = 0.15 GeV
pointlike pion ratio = 0.0712 
rho (rough M = 0.78 GeV, Gee = 7.0 keV): integral = 7.83 GeV^-2, ratio = 0.437
omega (rough M = 0.78 GeV, Gee = 0.6 keV): integral = 0.671 GeV^-2, ratio = 0.0375
phi (rough M = 1.0 GeV, Gee = 1.3 keV): integral = 0.69 GeV^-2, ratio = 0.0385
continuum (R = 2 above 1.2 GeV, +4/3 above 4.0 GeV): ratio = 0.0822
broad rho F(0) = N = 1.2 
broad rho integral = 9.27 GeV^-2
broad rho ratio = 0.518 
broad rho full/contact - 1 = -2.3e-05 
model total, narrow rho = 0.595 
model total, broad rho = 0.676 
model shift, narrow rho = -3.02 kHz
model shift, broad rho = -3.42 kHz
ALL CHECKS PASSED
```
